\section*{Why many light valleys help thermoelectrics under acoustic phonon scattering}

\section{Definitions and conventions}

Consider a cubic semiconductor whose conduction band has $N_v$ equivalent minima. With $\mathbf k$ measured from the centre of a valley and resolved along its principal axes, the energy above the band edge is
\begin{equation}
E=\frac{\hbar^2}{2}\left(\frac{k_1^2}{m_1}+\frac{k_2^2}{m_2}+\frac{k_3^2}{m_3}\right).
\end{equation}
Two averages of the masses appear below, the density-of-states mass $m_d$ and the inertial mass $m_I$:
\begin{equation}
m_d=(m_1m_2m_3)^{1/3},\qquad
\frac{3}{m_I}=\frac1{m_1}+\frac1{m_2}+\frac1{m_3}.
\end{equation}
Numerical masses are multiples of the free-electron mass $m$. The density of states $g(E)$ belongs to one valley and counts both spins. The chemical potential $\zeta$ is measured from the band edge, and
\begin{equation}
x=\frac{E}{k_BT},\quad \eta=\frac{\zeta}{k_BT},\quad
f=\frac1{1+e^{x-\eta}},\quad F_j(\eta)=\int_0^\infty x^jf\,dx .
\end{equation}
The figure of merit is $zT=S^2\sigma T/(\kappa_L+\kappa_e)$, with thermopower $S$, conductivity $\sigma$, and lattice and electronic heat conductivities $\kappa_L$ and $\kappa_e$. The formulas read the same in Gaussian and SI units; numbers are in practical units.

The claim is that $zT$ at optimum doping depends on the band through $N_v/m_I$, and not separately on $m_d$. It holds for one parabolic band and intravalley acoustic scattering with a direction-independent deformation potential $\Xi$, when materials with the same $\Xi$, elastic constant $C_l$, $\kappa_L$ and $T$ are compared.

\section{First contribution: the number of states}

Set $k_i=\sqrt{m_i}\,u_i/\hbar$. Then $E=u^2/2$ and $d^3k=m_d^{3/2}d^3u/\hbar^3$, so the ellipsoid becomes a sphere:
\begin{align}
g(E)&=\frac{2}{(2\pi)^3}\frac{m_d^{3/2}}{\hbar^3}
\int_0^\infty4\pi u^2\,\delta\!\left(E-\frac{u^2}{2}\right)du\nonumber\\
&=\frac{m_d^{3/2}\sqrt{2E}}{\pi^2\hbar^3}.
\end{align}
The delta function supplies $1/u$ at $u=\sqrt{2E}$, leaving one power of $u$. Taken alone, a larger $m_d$ means more carriers at a given $\eta$.

\section{Second contribution: the speed}

The velocity components are $v_i=\hbar k_i/m_i=u_i/\sqrt{m_i}$. States on an energy shell are uniformly distributed over the sphere in $\mathbf u$, where $\langle u_iu_j\rangle=\delta_{ij}\,2E/3$. Hence $\langle v_i^2\rangle=2E/(3m_i)$.

Cubic symmetry makes the sum of the valley tensors isotropic, so each diagonal element is one third of the trace:
\begin{equation}
\sum_{\rm valleys}\langle v_x^2\rangle
=\frac{N_v}{3}\sum_i\frac{2E}{3m_i}
=N_v\frac{2E}{3m_I}.
\end{equation}
This is where $m_I$ enters. A single ellipsoid would instead have a direction-dependent conductivity.

\section{Third contribution: the lifetime}

A longitudinal phonon of frequency $\omega=v_sq$ is taken to shift the band edge by $\Xi$ times the local dilation, with no coupling to shear. In a crystal of volume $V$ and mass density $\rho$, the squared matrix elements are
\begin{equation}
|M|^2=\frac{\hbar\Xi^2q^2}{2\rho V\omega}\times
\begin{cases}N_q&\text{absorption}\\N_q+1&\text{emission.}\end{cases}
\end{equation}
For $\hbar\omega\ll k_BT$, both occupation factors are close to $k_BT/(\hbar\omega)$. With $C_l=\rho v_s^2$, each process gives $\Xi^2k_BT/(2C_lV)$, independent of $q$. Their sum is $\Xi^2k_BT/(C_lV)$.

Scattering conserves spin, so the density of final states is $Vg/2$. Neglecting the phonon energy in energy conservation, the golden rule gives
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}\,\frac{\Xi^2k_BT}{C_lV}\,\frac{Vg(E)}2
=\frac{\pi\Xi^2k_BT}{\hbar C_l}\,g(E).
\label{eq:tau}
\end{equation}

This is a scattering-out rate. To see that it also relaxes the current, write the deviation of the distribution as $(-\partial f/\partial E)\phi_{\mathbf k}$. Under a force $\mathbf F$, the linearized Boltzmann equation for elastic scattering is
\begin{equation}
\mathbf F\cdot\mathbf v_{\mathbf k}
=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(\phi_{\mathbf k}-\phi_{\mathbf k'}).
\end{equation}
Try $\phi_{\mathbf k}=\tau\,\mathbf F\cdot\mathbf v_{\mathbf k}$. On a shell $W$ is constant and $\mathbf v_{-\mathbf k}=-\mathbf v_{\mathbf k}$, so the term in $\phi_{\mathbf k'}$ sums to zero. The first term gives $\phi_{\mathbf k}/\tau$, and the equation is satisfied. Thus $\tau$ is the transport time even for an anisotropic valley.

\section{The cancellation}

The transport function $\Theta(E)$ is the density of states times squared velocity times lifetime, summed over valleys. Equation~(\ref{eq:tau}) gives
\begin{equation}
g\tau=\frac{\hbar C_l}{\pi\Xi^2k_BT},\qquad
\Theta(E)=N_v\,g\tau\,\frac{2E}{3m_I}=A x,
\end{equation}
\begin{equation}
A=\frac{2N_v\hbar C_l}{3\pi m_I\Xi^2}.
\end{equation}
The states that carry current are also the states into which carriers scatter. Raising $m_d$ adds carriers and shortens their lives by the same factor. Adding a valley is different: it adds carriers but, without intervalley scattering, no final states for those already present.

The cancellation belongs to this mechanism. If $\tau$ were fixed by something independent of $g$, then $\Theta$ would be proportional to $N_vm_d^{3/2}/m_I$, and a large $m_d$ at given $m_I$ would help.

\section{From the transport function to the quality factor}

Let $\boldsymbol{\mathcal F}$ be the force from the gradient of the electrochemical potential. A temperature gradient adds $k_B(x-\eta)(-\nabla T)$ to it. This factor is constant on a shell, so the same $\tau$ applies. Define
\begin{equation}
K_p=A\int_0^\infty x(x-\eta)^p\left(-\frac{df}{dx}\right)dx .
\end{equation}
The particle and heat fluxes are then
\begin{align}
\mathbf J&=K_0\boldsymbol{\mathcal F}+k_BK_1(-\nabla T),\\
\mathbf Q&=k_BTK_1\boldsymbol{\mathcal F}+k_B^2TK_2(-\nabla T).
\end{align}
At uniform temperature $\sigma=e^2K_0$. At zero current $\boldsymbol{\mathcal F}=-k_B(K_1/K_0)(-\nabla T)$, which gives
\begin{equation}
|S|=\frac{k_B}{e}\frac{K_1}{K_0},\qquad
\kappa_e=k_B^2T\left(K_2-\frac{K_1^2}{K_0}\right).
\end{equation}
For electrons $S$ is negative; $zT$ contains its square.

Integration by parts gives $\int_0^\infty x^j(-df/dx)\,dx=jF_{j-1}$ for $j\ge1$, since the boundary terms vanish. Therefore
\begin{align}
K_0&=AF_0,\qquad K_1=A(2F_1-\eta F_0),\\
K_2&=A(3F_2-4\eta F_1+\eta^2F_0).
\end{align}
The reduced thermopower $s=K_1/K_0$ and Lorenz number $\Lambda=K_2/K_0-s^2$ are
\begin{equation}
s=\frac{2F_1}{F_0}-\eta,\qquad
\Lambda=\frac{3F_2}{F_0}-\frac{4F_1^2}{F_0^2},
\end{equation}
because the terms $-4\eta F_1/F_0$ and $\eta^2$ cancel in $\Lambda$. Thus $\kappa_e=(k_B/e)^2\sigma T\Lambda$. Dividing numerator and denominator of $zT$ by $(k_B/e)^2\sigma T$ yields
\begin{equation}
zT=\frac{s^2}{1/(BF_0)+\Lambda},\qquad
B=\frac{k_B^2AT}{\kappa_L}
=\frac{2k_B^2\hbar C_lN_vT}{3\pi m_I\Xi^2\kappa_L}.
\label{eq:B}
\end{equation}

At fixed $\eta$ with $s\ne0$, $zT$ rises with $B$. The maximum rises too: keep the optimum $\eta$ of the smaller $B$, and the larger $B$ already does better there. At the optimum, the shift of $\eta$ does not contribute to first order, so
\begin{equation}
\frac{d\ln(zT)_{\max}}{d\ln B}
=\frac{1/(BF_0)}{1/(BF_0)+\Lambda}
=\frac{\kappa_L}{\kappa_L+\kappa_e}.
\label{eq:gain}
\end{equation}
The response is nearly proportional when the lattice carries most of the heat. It weakens as the electronic share grows.

\section{What the density-of-states mass still decides}

The carrier density is the integral of $N_vgf$:
\begin{equation}
n=\frac{N_v(2m_dk_BT)^{3/2}}{2\pi^2\hbar^3}F_{1/2}(\eta).
\end{equation}
The mobility $\mu_e=\sigma/(ne)$ follows from $\sigma=e^2AF_0$:
\begin{equation}
\mu_e=\frac{4\pi e\hbar^4C_l}{3m_I\Xi^2(2m_dk_BT)^{3/2}}
\frac{F_0}{F_{1/2}}.
\end{equation}
At fixed $\eta$, $n\propto m_d^{3/2}$ and $\mu_e\propto1/(m_Im_d^{3/2})$; their product has lost $m_d$. The density-of-states mass therefore sets the doping needed to reach the optimum, but not its height. At fixed density, changing $m_d$ changes $\eta$, and so in general $zT$, though close to the optimum only to second order.

\section{Weighing valley number and shape}

Take $T=600$ K, $C_l=100$ GPa, $\Xi=20$ eV and $\kappa_L=1.5$ W/(m K). These are round model parameters. The reference is one spherical valley of mass $0.2\,m$, with $B=0.0912$ and maximum $zT=0.314$.

\subsection{Valley number}
Four such spheres give $B=4\times0.0912=0.365$ and $zT=0.957$. The fourfold gain in $B$ becomes a threefold gain in $zT$, as the electronic heat current in (\ref{eq:gain}) leads one to expect.

\subsection{Shape at fixed $m_d$}
Now replace the spheres by ellipsoids along the four $\langle111\rangle$ axes, with transverse mass $m_t=0.1\,m$ and longitudinal mass $m_l=0.8\,m$. Their $m_d$ is still $0.2\,m$, while
\begin{equation}
m_I=\frac{3m_tm_l}{2m_l+m_t}
=\frac{3(0.1)(0.8)}{1.7}\,m=0.141\,m .
\end{equation}
The arithmetic mean of the $1/m_i$ is at least their geometric mean, so $m_I\le m_d$, with equality for a sphere. For $\lambda=m_l/m_t$,
\begin{equation}
\frac{m_d}{m_I}=\frac{\lambda^{1/3}}3\left(2+\frac1\lambda\right).
\end{equation}
At $\lambda=8$ this is $1.417$, raising $B$ to $0.517$ and $zT$ to $1.228$. For very long valleys the ratio grows as $2\lambda^{1/3}/3$; for very flat ones, $\lambda\to0$, it grows as $\lambda^{-2/3}/3$.

\subsection{Shape at fixed $m_t$}
Anisotropy is not an advantage in itself. If $m_t$ is held fixed and $m_l$ grows from $m_t$, then $m_I$ rises from $m_t$ towards $3m_t/2$. Four spheres of mass $0.1\,m$ have $B=0.730$ and $zT=1.552$, better than the ellipsoids obtained by stretching them. What helps is a small inertial mass.

\subsection{Changing $m_d$ alone}
Four spheres with the ellipsoids' $m_I$ have a smaller $m_d$, equal to $0.141\,m$. At $E=k_BT$ the two shapes compare as follows:
\begin{center}
\begin{tabular}{lcc}
 & ellipsoid & sphere\\
$g$ ($10^{20}$ eV$^{-1}$cm$^{-3}$) & 1.385 & 0.822\\
$\tau$ (fs) & 45.6 & 77.0
\end{tabular}
\end{center}
Both products $g\tau$ equal $63.2\times10^{20}$ fs/(eV cm$^3$). Both systems reach $zT=1.228$ at $\eta=-0.708$, but at densities of $1.08$ and $0.64\times10^{19}$ cm$^{-3}$, with mobilities of $404$ and $681$ cm$^2$/(V s). If the spheres are doped to the ellipsoids' density, $\eta$ rises to $-0.084$ and $zT$ falls to $1.155$, a loss of 6\% relative to their optimum.

\subsection{Arithmetic at the optimum}
For the ellipsoids, $F_0=0.4006$, $s=2.917$ and $\Lambda=2.100$. Equation~(\ref{eq:B}) gives
\begin{equation}
zT=\frac{2.917^2}{1/(0.5169\times0.4006)+2.100}
=\frac{8.509}{4.829+2.100}=1.228 .
\end{equation}
The transport coefficients give the same value. The conductivity is $697$ S/cm ($6.27\times10^{14}$ s$^{-1}$ in Gaussian units) and $|S|=251.4\ \mu$V/K. The power factor $S^2\sigma$ is $4.405\times10^{-3}$ W/(m K$^2$), and $\kappa_e=0.652$ W/(m K), so
\begin{equation}
zT=\frac{4.405\times10^{-3}\times600}{1.5+0.652}=1.228 .
\end{equation}
By (\ref{eq:gain}), a further 1\% in $B$ would add about $1.5/2.152=0.70\%$ to $zT$.

\section{The opposing contribution: intervalley scattering}

Suppose a carrier can also scatter elastically into each other valley, with a constant squared matrix element $r$ times the intravalley one. Each other valley adds $r/\tau$ to the rate. In-scattering still vanishes, because velocity is odd within every valley. Hence $N_v$ in $B$ is replaced by
\begin{equation}
N_{\rm eff}=\frac{N_v}{1+(N_v-1)r},\qquad
\frac{dN_{\rm eff}}{dN_v}=\frac{1-r}{[1+(N_v-1)r]^2}.
\end{equation}
For $0<r<1$ more valleys help, but the gain saturates at $N_{\rm eff}=1/r$. At $r=1$ it is gone, and for $r>1$ extra valleys do harm.

For the four ellipsoids, $r=0.2$ gives $N_{\rm eff}=4/1.6=2.5$ and lowers $zT$ from $1.228$ to $0.875$. This is below the $0.957$ of four uncoupled spheres, so this coupling outweighs the whole gain from shape. The two balance when $1+3r=m_d/m_I=1.417$, at $r=0.139$. At $r=1$, $zT=0.422$.

\section{How far the result can be trusted}

The transport function was tested against a numerical solution of the Boltzmann equation on the four ellipsoids, with in-scattering retained, for $r=0$, $0.2$ and $1$. Each diagonal element of the numerical tensor agrees with the formula to within $2\times10^{-4}$ of its value, and the off-diagonal elements vanish to within $10^{-4}$ of that value.

The quasi-elastic step was tested separately for a sphere of mass $0.2\,m$ at $E=k_BT$, with a mass density of $8$ g/cm$^3$. Keeping phonon energies and Bose factors changes the scattering-out rate at this energy by about 0.03\%. For the ellipsoid, the largest elastic wave-vector transfer joins the ends of the long axis, and the phonon energy there is $2v_s\sqrt{2m_lE}=0.094\,k_BT$ at $E=k_BT$. The approximation worsens at low temperature, where this energy is no longer small compared with $k_BT$.

Other limits lie in the model. A direction-dependent $\Xi$ or screening would make the matrix element vary over the ellipsoid, so $g\tau$ need no longer be independent of shape. For valleys on the $\langle111\rangle$ axes symmetry allows such a dependence, through a shear deformation potential that also couples carriers to transverse phonons; the model sets it to zero. Holes excited across a small gap would add a second band with thermopower of opposite sign. Finally, within the model and at a given temperature, $N_v/m_I$ ranks materials by itself when $C_l/(\Xi^2\kappa_L)$ is the same for all of them and intervalley scattering is negligible. Otherwise the whole of $B$, with $N_{\rm eff}$ in place of $N_v$, must be compared: the four ellipsoids with $r=0.2$ have the larger $N_v/m_I$ but a lower $zT$ than the four uncoupled spheres of mass $0.2\,m$.

\section*{Computed results}
\begin{verbatim}
temperature T = 600 K; k_B T = 51.70 meV
elastic constant C_l = 100 GPa
deformation potential Xi = 20 eV
lattice heat conductivity = 1.5 W/(m K)
ellipsoid masses m_t, m_l = 0.1, 0.8 m
density-of-states mass m_d = 0.2000 m
inertial mass m_I = 0.1412 m; m_d/m_I = 1.4167
mass density for phonon test = 8.0 g/cm^3
sound speed for phonon test = 3.536 km/s
full/quasi-elastic rate, sphere 0.2 m, E=k_B T: 0.99968
largest phonon energy, ellipsoid, E=k_B T: 0.094 k_B T
One valley at E = k_B T:
  ellipsoid: g = 1.385 x 10^20 /(eV cm^3), tau = 45.64 fs
    g tau = 63.230 x 10^20 fs/(eV cm^3)
  sphere of same m_I: g = 0.822 x 10^20 /(eV cm^3), tau = 76.95 fs
    g tau = 63.230 x 10^20 fs/(eV cm^3)
Optimum doping (B, eta, zT dimensionless; n in 10^19 cm^-3):
  1 sphere 0.2 m: B=0.0912 eta=0.114 zT=0.314 n=0.531
  4 spheres 0.2 m: B=0.3649 eta=-0.515 zT=0.957 n=1.272
  4 ellipsoids: B=0.5169 eta=-0.708 zT=1.228 n=1.078
  4 spheres of same m_I: B=0.5169 eta=-0.708 zT=1.228 n=0.639
  4 spheres 0.1 m: B=0.7297 eta=-0.909 zT=1.552 n=0.319
  4 ellipsoids, r=0.2: B=0.3230 eta=-0.451 zT=0.875 n=1.344
  4 ellipsoids, r=1: B=0.1292 eta=-0.021 zT=0.422 n=1.912
Four ellipsoids at their optimum, from Boltzmann solution:
  F0 = 0.4006, s = 2.9170, Lambda = 2.0999
  conductivity = 697.1 S/cm
  conductivity, Gaussian = 6.265e+14 1/s
  thermopower magnitude = 251.4 microvolt/K
  electronic heat conductivity = 0.652 W/(m K)
  power factor = 44.05 microwatt/(cm K^2)
  mobility = 403.7 cm^2/(V s)
Four spheres of same m_I at the same eta:
  conductivity = 697.1 S/cm
  density = 0.639 x 10^19 cm^-3
  mobility = 680.7 cm^2/(V s)
  mobility relative to ellipsoids = 1.6861
Same spheres at the ellipsoids' optimum density:
  eta = -0.084, zT = 1.1546
\end{verbatim}
